# Debugging a numerical check: Reading potential disorder from the width of the interface-trap conductance peak

```python
"""
Interface-trap conductance of a MOS capacitor with Gaussian potential disorder.
Result under test:
  Gp/omega = q^2 D * integral dv N(v;0,sigma^2) L(s-v),
  L(u) = ln(1+exp(2u))/(2 exp(u)),  s = ln(omega*tau0),
  area over s = (pi/2) q^2 D,  mean s = 1,  variance = 1 + pi^2/4 + sigma^2.
D: trap density per area and energy; tau0: capture time at mean potential;
sigma: standard deviation of surface potential in units of kT/q;
v: local potential offset in the same units (positive attracts electrons).
Capacitances per area are in uF/cm2 in the example.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import polygamma
from scipy.stats import norm

z_nodes = np.linspace(-9, 9, 361)
z_weights = np.exp(-z_nodes**2 / 2)
z_weights /= z_weights.sum()
BASE_VARIANCE = 1 + np.pi**2 / 4


def loss(x):
    return np.log1p(x * x) / (2 * x)


def storage(x):
    return np.arctan(x) / x


def averaged_loss(s, sigma):
    x = np.exp(np.asarray(s)[..., None] - sigma * z_nodes)
    return loss(x) @ z_weights


def peak_and_half_points(curve):
    fit = minimize_scalar(lambda s: -curve(s), bounds=(-15, 15),
                          method="bounded", options={"xatol": 1e-9})
    top, height = fit.x, curve(fit.x)
    left = brentq(lambda s: curve(s) - height / 2, top - 40, top)
    right = brentq(lambda s: curve(s) - height / 2, top, top + 40)
    return top, height, left, right


def full_width(curve):
    _, _, left, right = peak_and_half_points(curve)
    return right - left


def model_width(sigma):
    return full_width(lambda s: averaged_loss(s, sigma))


def sigma_from_width(width):
    if width <= model_width(0.0):
        return float("nan")
    return brentq(lambda t: model_width(t) - width, 0.0, 8.0)


def moments(s, curve):
    area = curve.sum() * (s[1] - s[0])
    mean = (s * curve).sum() / curve.sum()
    variance = ((s - mean)**2 * curve).sum() / curve.sum()
    return area, mean, variance


# --- Nonlinear capture-emission dynamics, driven by a small sine potential ---
def simulated_loss(omega, sigma, amplitude=0.02, steps=400):
    """Periodic solution of df/dt = capture*(1-f) - emission*f; time in tau0."""
    z = np.linspace(-5, 5, 41)
    weights = np.exp(-z**2 / 2)
    weights /= weights.sum()
    v = sigma * z[:, None]
    eta = np.linspace(-18, 18, 121)[None, :]   # (trap energy - Fermi level)/kT
    emission = np.exp(v + eta)
    dt = 2 * np.pi / (omega * steps)
    phases = (np.arange(steps) + 0.5) * 2 * np.pi / steps
    memory, gain = np.ones_like(emission), np.zeros_like(emission)
    for phase in phases:
        capture = np.exp(v + amplitude * np.sin(phase))
        rate = capture + emission
        decay = np.exp(-rate * dt)
        memory = memory * decay
        gain = gain * decay + capture / rate * (1 - decay)
    f = gain / (1 - memory)
    harmonic = np.zeros(emission.shape, complex)
    for phase in phases:
        capture = np.exp(v + amplitude * np.sin(phase))
        rate = capture + emission
        decay = np.exp(-rate * dt)
        target = capture / rate
        step_mean = target + (f - target) * (1 - decay) / (rate * dt)
        harmonic += 2 / steps * step_mean * np.exp(-1j * phase)
        f = target + (f - target) * decay
    per_patch = (-harmonic.real / amplitude).sum(axis=1) * (eta[0, 1] - eta[0, 0])
    return weights @ per_patch


dynamic_error = 0.0
for omega_test in (0.5, 3.0, 12.0):
    direct = simulated_loss(omega_test, 1.5)
    formula = averaged_loss(np.log(omega_test), 1.5)
    dynamic_error = max(dynamic_error, abs(direct / formula - 1))
assert dynamic_error < 2e-3   # finite time step and finite drive amplitude

# --- Area, mean and variance of the line ---
s_grid = np.arange(-50, 60, 0.1)
for sigma_test in (0.0, 0.7, 2.5):
    area, mean, variance = moments(s_grid, averaged_loss(s_grid, sigma_test))
    assert abs(area - np.pi / 2) < 1e-8
    assert abs(mean - 1) < 1e-8
    assert abs(variance - BASE_VARIANCE - sigma_test**2) < 1e-7

# Two-valued potential and independent two-valued ln(capture coefficient)
mixed = sum(loss(np.exp(s_grid - p - c)) for p in (-1.3, 1.3) for c in (-0.8, 0.8)) / 4
assert abs(moments(s_grid, mixed)[2] - BASE_VARIANCE - 1.3**2 - 0.8**2) < 1e-7

# --- One peak, growing width, motion of the half-height points ---
u_grid = np.arange(-12, 30, 0.05)
for sigma_test in (0.0, 1.0, 3.0):
    assert np.all(np.diff(np.log(averaged_loss(u_grid, sigma_test)), 2) < 0)
widths = np.array([model_width(t) for t in np.arange(0, 8.01, 0.25)])
assert np.all(np.diff(widths) > 0)
gauss_factor = 2 * np.sqrt(2 * np.log(2))
assert abs(gauss_factor * np.sqrt(64 + BASE_VARIANCE) / widths[-1] - 1) < 0.01

t_test, h = 2.0, 0.01
root = np.sqrt(t_test)
top, _, left, right = peak_and_half_points(lambda s: averaged_loss(s, root))


def first(s):
    return (averaged_loss(s + h, root) - averaged_loss(s - h, root)) / (2 * h)


def second(s):
    return (averaged_loss(s + h, root) - 2 * averaged_loss(s, root)
            + averaged_loss(s - h, root)) / h**2


def motion(s):
    return (second(top) / 2 - second(s)) / (2 * first(s))


width_rate = (model_width(np.sqrt(t_test + h)) - model_width(np.sqrt(t_test - h))) / (2 * h)
assert abs((motion(right) - motion(left)) / width_rate - 1) < 1e-3

# --- Trap density rising as exp(energy/E0), from the energy integral ---
slope_test, sigma_test = 0.1, 1.0
s_slope = np.arange(-40, 60, 0.3)
eta = np.arange(-45, 45, 0.3)
occupancy = 1 / (1 + np.exp(eta))
energy_weight = occupancy / (1 + np.exp(-eta)) * np.exp(slope_test * eta)
sloped = np.zeros_like(s_slope)
for z in np.linspace(-7, 7, 47):
    x = np.exp(s_slope - sigma_test * z)[:, None] * occupancy
    sloped += np.exp(-z * z / 2 + slope_test * sigma_test * z) * ((x / (1 + x * x)) @ energy_weight)


def occupancy_variance(slope):
    return float(polygamma(1, 1 - slope) - polygamma(1, 2))


assert abs(moments(s_slope, sloped)[2] - np.pi**2 / 4 - sigma_test**2
           - occupancy_variance(slope_test)) < 1e-5

# --- Germanium example: rough typical parameters ---
temperature = 200.0                    # K
doping = 1e16                          # cm^-3
eot_nm = 5.0                           # equivalent SiO2 thickness
bending = 0.15                         # V, mean
disorder_mv = 30.0                     # mV
density = 5e11                         # cm^-2 eV^-1
cross_section, velocity = 1e-15, 1e7   # cm^2, cm/s
permittivity_ge, permittivity_ox = 16.0, 3.9
q = const.e
thermal_v = const.k * temperature / q
eps0_cm = const.epsilon_0 / 100        # F/cm
sigma = disorder_mv / 1000 / thermal_v
bending_kt = bending / thermal_v
n_surface = doping * np.exp(-bending_kt)
tau0 = 1 / (cross_section * velocity * n_surface)
c_ox = permittivity_ox * eps0_cm / (eot_nm * 1e-7) * 1e6
eps_ge = permittivity_ge * eps0_cm
debye_cm = np.sqrt(eps_ge * thermal_v / (q * doping))
depletion_cm = np.sqrt(2 * eps_ge * bending / (q * doping))
c_trap = q * density * 1e6


def depletion_capacitance(u):
    """Majority carriers and donors; u is the band bending divided by kT."""
    return eps_ge / debye_cm * 1e6 * np.abs(1 - np.exp(-u)) / np.sqrt(2 * (np.exp(-u) + u - 1))


c_dep = float(depletion_capacitance(bending_kt))


def patch_capacitance(s, trap_cap):
    x = np.exp(s - sigma * z_nodes)
    return (depletion_capacitance(bending_kt - sigma * z_nodes)
            + trap_cap * (storage(x) - 1j * loss(x)))


def independent_patch_loss(s, trap_cap, oxide):
    patch = patch_capacitance(s, trap_cap)
    total = z_weights @ (oxide * patch / (oxide + patch))
    return -(total / (1 - total / oxide)).imag


def uncorrected_loss(s, trap_cap):
    x = np.exp(s - sigma * z_nodes)
    inner = c_dep + trap_cap * (z_weights @ (storage(x) - 1j * loss(x)))
    return -(c_ox * inner / (c_ox + inner)).imag


# First-order error of independent patches, tested at a very large oxide capacitance
for s_test in (-1.0, 3.0):
    patch = patch_capacitance(s_test, c_trap)
    covariance = (z_weights @ (patch.real * -patch.imag)
                  - (z_weights @ patch.real) * (z_weights @ -patch.imag))
    big_oxide = 1000.0
    shift = independent_patch_loss(s_test, c_trap, big_oxide) - z_weights @ -patch.imag
    assert abs(shift / (-2 * covariance / big_oxide) - 1) < 0.02

top, height, left, right = peak_and_half_points(lambda s: averaged_loss(s, sigma))
width = right - left
clean_top, clean_height, _, _ = peak_and_half_points(lambda s: averaged_loss(s, 0.0))
decade = np.log(10)


def frequency(s):
    return np.exp(s) / (2 * np.pi * tau0)


print(f"rate-equation check, largest relative error: {dynamic_error:.1e}")
print(f"temperature: {temperature:.0f} K; kT/q: {thermal_v*1000:.3f} mV")
print(f"donor density: {doping:.1e} cm^-3; band bending: {bending:.2f} V")
print(f"capture cross-section: {cross_section:.1e} cm2; velocity: {velocity:.1e} cm/s")
print(f"relative permittivity Ge, oxide: {permittivity_ge:.1f}, {permittivity_ox:.1f}")
print(f"oxide thickness: {eot_nm:.1f} nm; trap density: {density:.1e} cm^-2 eV^-1")
print(f"input disorder: {disorder_mv:.1f} mV; sigma: {sigma:.4f}")
print(f"surface electron density: {n_surface:.3e} cm^-3; tau0: {tau0*1e6:.2f} us")
print(f"Cox, depletion, q^2D: {c_ox:.4f}, {c_dep:.4f}, {c_trap:.4f} uF/cm2")
print(f"depletion width: {depletion_cm*1e7:.1f} nm")
print(f"peak at omega*tau0: {np.exp(top):.4f}; without disorder: {np.exp(clean_top):.4f}")
print(f"peak frequency: {frequency(top)/1000:.3f} kHz")
print(f"half-height frequencies: {frequency(left)/1000:.4f}, {frequency(right)/1000:.3f} kHz")
print(f"peak factor with, without disorder: {height:.4f}, {clean_height:.4f}")
print(f"peak Gp/omega: {c_trap*height:.5f} uF/cm2")
print(f"D if disorder is ignored: {density*height/clean_height:.3e} cm^-2 eV^-1")
print(f"area over ln(omega): {np.pi/2*c_trap:.5f} uF/cm2")
print(f"variance of ln(omega), total and without disorder: {BASE_VARIANCE+sigma**2:.4f}, {BASE_VARIANCE:.4f}")
print(f"full width at half maximum: {width/decade:.4f} decades")
gauss_width = gauss_factor * np.sqrt(BASE_VARIANCE + sigma**2)
print(f"width from Gaussian approximation: {gauss_width/decade:.4f} decades")
for sigma_test in (0.0, 0.5, 1.0, 2.0, 3.0, 4.0):
    print(f"width table, sigma {sigma_test:.1f}: {model_width(sigma_test)/decade:.4f} decades")
rate = (model_width(sigma + 0.01) - model_width(sigma - 0.01)) / 0.02
print(f"disorder error for 0.05 decade width error: {0.05*decade/rate*thermal_v*1000:.2f} mV")

for density_test in (5e10, 5e11, 2e12):
    cap = q * density_test * 1e6
    observed = full_width(lambda s: independent_patch_loss(s, cap, c_ox))
    apparent = sigma_from_width(observed) * thermal_v * 1000
    print(f"independent patches, D {density_test:.0e} cm^-2 eV^-1: width {observed/decade:.4f} decades, disorder {apparent:.2f} mV")
raw_widths = []
for density_test in (5e10, 5e11, 1e13):
    cap = q * density_test * 1e6
    raw_widths.append(full_width(lambda s: uncorrected_loss(s, cap)))
    print(f"Cox not removed, D {density_test:.0e} cm^-2 eV^-1: width {raw_widths[-1]/decade:.4f} decades")
assert abs(raw_widths[-1] - raw_widths[0]) > 0.02

low_hz, high_hz = 20.0, 1e6
window = np.linspace(np.log(2*np.pi*low_hz*tau0), np.log(2*np.pi*high_hz*tau0), 2001)
cut_variance = moments(window, averaged_loss(window, sigma))[2]
cut_disorder = np.sqrt(max(0, cut_variance - BASE_VARIANCE)) * thermal_v * 1000
print(f"window {low_hz:.0f} Hz to {high_hz/1e6:.0f} MHz: variance {cut_variance:.4f}, disorder {cut_disorder:.2f} mV")

energy_scale = 0.2                     # eV, rise of D towards the conduction band
slope = thermal_v / energy_scale
slope_disorder = np.sqrt(sigma**2 + occupancy_variance(slope) - 1) * thermal_v * 1000
print(f"D slope energy {energy_scale:.1f} eV: occupancy variance {occupancy_variance(slope):.4f}, disorder {slope_disorder:.2f} mV")
capture_spread = 1.0
print(f"if ln(capture) has spread {capture_spread:.1f}: true disorder {np.sqrt(sigma**2-capture_spread**2)*thermal_v*1000:.2f} mV")

gap, nc_300, nv_300 = 0.70, 1e19, 5e18  # eV, cm^-3, cm^-3; rough Ge values
n_intrinsic = (np.sqrt(nc_300*nv_300) * (temperature/300)**1.5
               * np.exp(-gap/(2*thermal_v)))
p_surface = n_intrinsic**2 / n_surface
crossover = -0.5 * np.log(n_surface / p_surface)
kept = z_weights * (sigma * z_nodes > crossover)
kept_width = full_width(lambda s: loss(np.exp(s - sigma*z_nodes)) @ kept)
print(f"rough Ge gap: {gap:.2f} eV; Nc, Nv at 300 K: {nc_300:.0e}, {nv_300:.0e} cm^-3")
print(f"surface hole density at mean potential: {p_surface:.2e} cm^-3")
print(f"fraction of patches with more holes than electrons: {norm.cdf(crossover/sigma):.2e}")
print(f"width change if those patches are removed: {(kept_width-width)/decade:.1e} decades")
oxide_field = q * doping * depletion_cm / (permittivity_ox * eps0_cm) / 1e6
print(f"oxide field from depletion charge: {oxide_field:.4f} MV/cm")
print("checks complete")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 224, in <module>
    assert abs(shift / (-2 * covariance / big_oxide) - 1) < 0.02
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was numerical. The example's mean band bending, 0.15 V, is exactly five times its disorder of 30 mV, so one integration node fell on flat band, where the closed formula for the depletion capacitance is 0/0 to rounding and spoilt the patch averages. The program now uses the formula's series, 1 − u/3 + u²/12 in units of the flat-band capacitance, for band bending |u| below 0.001 kT, and a new test compares the capacitance with the numerical derivative of the Poisson charge, at flat band too. The independent-patch law, its test, all existing tolerances and the example's parameters are unchanged.

The change:

```diff
@@ -191,6 +191,23 @@
 def depletion_capacitance(u):
     """Majority carriers and donors; u is the band bending divided by kT."""
-    return eps_ge / debye_cm * 1e6 * np.abs(1 - np.exp(-u)) / np.sqrt(2 * (np.exp(-u) + u - 1))
-
+    u = np.asarray(u, dtype=float)
+    near_flat = np.abs(u) < 1e-3       # closed form is 0/0 at flat band
+    safe = np.where(near_flat, 1.0, u)
+    closed = np.abs(1 - np.exp(-safe)) / np.sqrt(2 * (np.exp(-safe) + safe - 1))
+    series = 1 - u / 3 + u**2 / 12
+    return eps_ge / debye_cm * 1e6 * np.where(near_flat, series, closed)
+
+
+def poisson_charge(u):
+    """Semiconductor charge per area in uC/cm2, from the first integral."""
+    return (np.sign(u) * eps_ge * thermal_v / debye_cm * 1e6
+            * np.sqrt(2 * (np.exp(-u) + u - 1)))
+
+
+for u_test in (-2.0, 0.0, 0.5, 8.0):
+    step = 0.01
+    slope_of_charge = ((poisson_charge(u_test + step) - poisson_charge(u_test - step))
+                       / (2 * step * thermal_v))
+    assert abs(slope_of_charge / depletion_capacitance(u_test) - 1) < 1e-4
 
 c_dep = float(depletion_capacitance(bending_kt))
```

Output now:

```
rate-equation check, largest relative error: 4.0e-05
temperature: 200 K; kT/q: 17.235 mV
donor density: 1.0e+16 cm^-3; band bending: 0.15 V
capture cross-section: 1.0e-15 cm2; velocity: 1.0e+07 cm/s
relative permittivity Ge, oxide: 16.0, 3.9
oxide thickness: 5.0 nm; trap density: 5.0e+11 cm^-2 eV^-1
input disorder: 30.0 mV; sigma: 1.7407
surface electron density: 1.660e+12 cm^-3; tau0: 60.23 us
Cox, depletion, q^2D: 0.6906, 0.0924, 0.0801 uF/cm2
depletion width: 162.9 nm
peak at omega*tau0: 2.3845; without disorder: 1.9803
peak frequency: 6.301 kHz
half-height frequencies: 0.3992, 111.155 kHz
peak factor with, without disorder: 0.2567, 0.4024
peak Gp/omega: 0.02057 uF/cm2
D if disorder is ignored: 3.190e+11 cm^-2 eV^-1
area over ln(omega): 0.12583 uF/cm2
variance of ln(omega), total and without disorder: 6.4974, 3.4674
full width at half maximum: 2.4447 decades
width from Gaussian approximation: 2.6068 decades
width table, sigma 0.0: 1.4572 decades
width table, sigma 0.5: 1.5831 decades
width table, sigma 1.0: 1.8785 decades
width table, sigma 2.0: 2.6613 decades
width table, sigma 3.0: 3.5451 decades
width table, sigma 4.0: 4.4766 decades
disorder error for 0.05 decade width error: 1.05 mV
independent patches, D 5e+10 cm^-2 eV^-1: width 2.4378 decades, disorder 29.86 mV
independent patches, D 5e+11 cm^-2 eV^-1: width 2.4354 decades, disorder 29.80 mV
independent patches, D 2e+12 cm^-2 eV^-1: width 2.4120 decades, disorder 29.31 mV
Cox not removed, D 5e+10 cm^-2 eV^-1: width 2.4455 decades
Cox not removed, D 5e+11 cm^-2 eV^-1: width 2.4503 decades
Cox not removed, D 1e+13 cm^-2 eV^-1: width 2.2924 decades
window 20 Hz to 1 MHz: variance 4.9894, disorder 21.26 mV
D slope energy 0.2 eV: occupancy variance 1.2342, disorder 31.14 mV
if ln(capture) has spread 1.0: true disorder 24.56 mV
rough Ge gap: 0.70 eV; Nc, Nv at 300 K: 1e+19, 5e+18 cm^-3
surface hole density at mean potential: 2.05e+07 cm^-3
fraction of patches with more holes than electrons: 5.84e-04
width change if those patches are removed: -2.5e-04 decades
oxide field from depletion charge: 0.0756 MV/cm
checks complete
```
